# Parametrization dependence of Douglas-Kroll-Hess Hamiltonians at fifth order, part 1

(Sections cited here and not found follow in the second part.)

### One positive and one negative state

Take a real $2\times2$ Hamiltonian whose unperturbed part has one positive level $\varepsilon_+$ and one negative level $\varepsilon_-$, and whose perturbation has strength $\lambda$:

$$H=\begin{pmatrix}h_+&\lambda o\\ \lambda o&h_-\end{pmatrix},\qquad h_\pm=\varepsilon_\pm+\lambda e_\pm .\tag{1}$$

Let $K=\begin{pmatrix}0&1\\-1&0\end{pmatrix}$, so that $K^2=-1$, and let $R=\cos\Phi+K\sin\Phi$, with rows $(\cos\Phi,\sin\Phi)$ and $(-\sin\Phi,\cos\Phi)$. Multiplying out,

$$(RHR^T)_{12}=\lambda o\cos2\Phi-\tfrac12(h_+-h_-)\sin2\Phi,$$

which vanishes for

$$\tan2\Phi=\frac{2\lambda o}{h_+-h_-}.\tag{2}$$

The solution with $\Phi\to0$ as $\lambda\to0$ is unique.

The Douglas-Kroll-Hess (DKH) procedure builds this rotation in steps. Step $k$ applies $f(W_k)=1+W_k+a_2W_k^2+a_3W_k^3+\dots$ with real coefficients and $W_k=w_kK$, $w_k\propto\lambda^k$, chosen to remove the off-diagonal element at order $\lambda^k$. Since $K^2=-1$ and $K^3=-K$,

$$f(wK)=(1-a_2w^2+\dots)+K\,(w-a_3w^3+\dots).$$

This is orthogonal if the squares of the two brackets add to one, which at order $w^2$ gives $-2a_2+1=0$. Its angle has $\tan\phi=(w-a_3w^3)(1+\tfrac12w^2)+\dots$, and $\phi=\tan\phi-\tfrac13\tan^3\phi+\dots$ gives

$$\phi=w-b\,w^3+\dots,\qquad b=a_3-\tfrac16 .\tag{3}$$

The coefficient $a_3$ is free. Plane rotations commute, so the angles of all steps add, and their sum must equal the $\Phi$ of (2) at every order. A change of $a_3$ in step 1 alters the angle by $-bw_1^3$, and step 3 restores it by taking $w_3=w_3^0+bw_1^3$, where the superscript $0$ marks the case $b=0$. Because $W_1^3=-w_1^3K$, this reads $W_3=W_3^0-bW_1^3$. The diagonalized Hamiltonian is the same at every order.

For larger blocks the compensation in step 3 survives, but step 2 stands between steps 1 and 3, and $W_2$ need not commute with $W_1^3$. The leftover is the commutator $[W_2,W_1^3]$, of order $2+3=5$.

### Setting and conventions

Atomic units are used, with $c$ the speed of light. The Dirac operator $c\,\boldsymbol\alpha\cdot\mathbf p+\beta c^2+V$ is represented in a finite basis. The large component is expanded in $n$ orthonormal functions $\chi_i$ that diagonalize $\mathbf p^2$ with eigenvalues $p_i^2$, and the small component in $\boldsymbol\sigma\cdot\mathbf p\,\chi_i/p_i$ (restricted kinetic balance). Since $(\boldsymbol\sigma\cdot\mathbf p)^2=\mathbf p^2$, the small functions are orthonormal and the free operator splits into blocks $\begin{pmatrix}c^2&cp_i\\cp_i&-c^2\end{pmatrix}$. By (2) each block is diagonalized by an angle $\theta_i$ with $\tan2\theta_i=p_i/c$, and its eigenvalues are $\pm\varepsilon_i$ with $\varepsilon_i=\sqrt{c^4+c^2p_i^2}$. Then $\cos2\theta_i=c^2/\varepsilon_i$, $\sin2\theta_i=cp_i/\varepsilon_i$, and

$$\tan\theta_i=\frac{\sin2\theta_i}{1+\cos2\theta_i}=\frac{cp_i}{\varepsilon_i+c^2}.\tag{4}$$

This is the free-particle Foldy-Wouthuysen transformation. With $V^L$ and $V^S$ the matrices of $V$ in the large and small bases, $c_i=\cos\theta_i$, $s_i=\sin\theta_i$, and rotated states $|i+\rangle=(c_i,s_i)$, $|i-\rangle=(-s_i,c_i)$,

$$V^{++}_{ij}=c_ic_jV^L_{ij}+s_is_jV^S_{ij},\quad V^{--}_{ij}=s_is_jV^L_{ij}+c_ic_jV^S_{ij},\quad V^{+-}_{ij}=-c_is_jV^L_{ij}+s_ic_jV^S_{ij}.\tag{5}$$

An operator is even if it is block diagonal in $\pm$ and odd if it is block off-diagonal. A product of two operators of equal parity is even, and of unequal parity odd. The starting point is

$$H=\mathcal E_0+\mathcal E_1+\mathcal O_1,\tag{6}$$

with $\mathcal E_0=\mathrm{diag}(\varepsilon_i,-\varepsilon_i)$ and $\mathcal E_1,\mathcal O_1$ the even and odd parts of (5). The order of a term is its degree in $V$, that is, its power of $\lambda$ under $V\to\lambda V$. The proof uses only that $\mathcal E_0$ is diagonal and that its two blocks share no eigenvalue.

Gap lemma. Let $d_a$ be the diagonal elements of $\mathcal E_0$. For any matrix $A$,

$$[A,\mathcal E_0]_{ab}=A_{ab}\,(d_b-d_a).\tag{7}$$

For odd $A$ the nonzero elements join different blocks, where $d_a\ne d_b$. Hence an odd operator that commutes with $\mathcal E_0$ is zero, and for Hermitian odd $\mathcal O$ the equation $[W,\mathcal E_0]=-\mathcal O$ has the unique odd solution

$$W_{ab}=\frac{\mathcal O_{ab}}{d_a-d_b},\tag{8}$$

which is anti-Hermitian: $(W^\dagger)_{ab}=\mathcal O_{ba}^*/(d_b-d_a)=-W_{ab}$.

Step $k=1,2,\dots$ replaces the current Hamiltonian $H^{(k-1)}$ by $H^{(k)}=U_kH^{(k-1)}U_k^\dagger$, where

$$U_k=f_k(W_k)=\sum_{j\ge0}a_{k,j}W_k^j,\qquad a_{k,j}\ \text{real},\quad a_{k,0}=a_{k,1}=1,\tag{9}$$

and $W_k$ is given by (8) with $\mathcal O$ the odd term of order exactly $k$ in $H^{(k-1)}$. The choice $a_{k,0}=1$ fixes an overall sign, and $a_{k,1}=1$ fixes the scale of $W_k$. As $U_k=1+W_k+\mathrm O(V^{2k})$, orders below $k$ are untouched and order $k$ gains $[W_k,\mathcal E_0]$, which cancels the odd term. The even changes made by step $k$ are products $W_k^iAW_k^j$ with either $i+j\ge2$, or $i+j=1$ and $A$ odd, hence of order at least $k$. Both kinds are of order $2k$ or higher, so the even term of order $m$ is final after step $\lfloor m/2\rfloor$. It is called $\mathcal E_m$, and the DKH$m$ Hamiltonian $h_m$ is the upper block of $\mathcal E_0+\dots+\mathcal E_m$.

### What unitarity leaves free

For real coefficients and $W^\dagger=-W$ one has $f(W)^\dagger=f(-W)$. Unitarity is required for every anti-Hermitian $W$. The choice $W=wK$, with eigenvalues $\pm iw$, turns it into an identity between power series, $f(x)f(-x)=1$. The product is even in $x$, so only even powers give conditions:

$$x^2:\ 2a_2-1=0,\qquad x^4:\ 2a_4-2a_3+a_2^2=0\ \Rightarrow\ a_4=a_3-\tfrac18 .\tag{10}$$

The logarithm $g=\ln f$ obeys $g(x)+g(-x)=0$ and is therefore odd, $g=x+bx^3+b_5x^5+\dots$ Expanding $e^g=1+g+g^2/2+g^3/6+\dots$ gives

$$a_3=b+\tfrac16,\qquad a_4=b+\tfrac1{24},\qquad a_5=b_5+\tfrac b2+\tfrac1{120},\tag{11}$$

in agreement with (3) and (10). Four choices that satisfy $f(x)f(-x)=1$ are:

| name | $f(x)$ | $a_3$ | $a_4$ | $b$ |
|---|---|---|---|---|
| exponential | $e^x$ | $1/6$ | $1/24$ | $0$ |
| square root | $x+\sqrt{1+x^2}$ | $0$ | $-1/8$ | $-1/6$ |
| Cayley | $(2+x)/(2-x)$ | $1/4$ | $1/8$ | $1/12$ |
| McWeeny | $(1+x)/\sqrt{1-x^2}$ | $1/2$ | $3/8$ | $1/3$ |

From here on $b$ and $b_5$ refer to step 1. Powers of $W_1$ commute, so the first transformation factorizes exactly:

$$U_1=e^{Y}e^{W_1},\qquad Y=bW_1^3+b_5W_1^5+\mathrm O(V^7).\tag{12}$$

For $k\ge2$ the first free term is $W_k^3$, of order $3k\ge6$, and for $k\ge3$ even $W_k^2$ is of order six or higher:

$$U_2=e^{W_2}+\mathrm O(V^6),\qquad U_k=1+W_k+\mathrm O(V^6)\quad(k\ge3).\tag{13}$$

### The exponential reference

A superscript $0$ marks quantities obtained with $f_k=\exp$ in all steps. With $\mathrm{ad}_WA=[W,A]$ one has $e^WAe^{-W}=\sum_m\mathrm{ad}_W^mA/m!$. The order-$m$ term of $e^{W_1}He^{-W_1}$ is $\mathrm{ad}^m_{W_1}\mathcal E_0/m!+\mathrm{ad}_{W_1}^{m-1}(\mathcal E_1+\mathcal O_1)/(m-1)!$. Inserting $\mathrm{ad}_{W_1}\mathcal E_0=-\mathcal O_1$ and $1/(m-1)!-1/m!=(m-1)/m!$, it becomes

$$\frac{1}{(m-1)!}\,\mathrm{ad}_{W_1}^{m-1}\mathcal E_1+\frac{m-1}{m!}\,\mathrm{ad}_{W_1}^{m-1}\mathcal O_1 .\tag{14}$$

Each $\mathrm{ad}_{W_1}$ flips the parity. The even parts for $m=2,\dots,5$ are $\frac12\mathrm{ad}_{W_1}\mathcal O_1$, $\frac12\mathrm{ad}_{W_1}^2\mathcal E_1$, $\frac18\mathrm{ad}_{W_1}^3\mathcal O_1$ and $\frac1{24}\mathrm{ad}_{W_1}^4\mathcal E_1$. The odd parts needed are

$$\mathcal O_2=[W_1,\mathcal E_1],\qquad \mathcal O_3^0=\tfrac13\,\mathrm{ad}^2_{W_1}\mathcal O_1,\qquad\text{and}\qquad [W_2,\mathcal E_0]=-\mathcal O_2 .\tag{15}$$

Step 2 adds the even terms $[W_2,\mathcal O_2]+\frac12[W_2,[W_2,\mathcal E_0]]=\frac12[W_2,\mathcal O_2]$ at order four and $[W_2,\mathcal O_3^0]+\frac12\mathrm{ad}_{W_2}^2\mathcal E_1$ at order five. No later step contributes below order six, so

$$\begin{aligned}
\mathcal E_2^0&=\tfrac12[W_1,\mathcal O_1], &\mathcal E_4^0&=\tfrac18\mathrm{ad}^3_{W_1}\mathcal O_1+\tfrac12[W_2,[W_1,\mathcal E_1]],\\
\mathcal E_3^0&=\tfrac12\mathrm{ad}^2_{W_1}\mathcal E_1, &\mathcal E_5^0&=\tfrac1{24}\mathrm{ad}^4_{W_1}\mathcal E_1+\tfrac13[W_2,\mathrm{ad}^2_{W_1}\mathcal O_1]+\tfrac12\mathrm{ad}^2_{W_2}\mathcal E_1 .
\end{aligned}\tag{16}$$

### The theorem and its proof

Theorem. For any real parametrizations (9), chosen independently in each step,

$$\mathcal E_m=\mathcal E_m^0\quad(m\le4),\qquad \mathcal E_5=\mathcal E_5^0+b\,[X,\mathcal E_0],\qquad X=[W_2,W_1^3],\quad b=a_{1,3}-\tfrac16 .\tag{17}$$

The generators $W_1$ and $W_2$ are free of parameters. $W_1$ is fixed by $\mathcal O_1$ through (8). By (12), $U_1=e^{W_1}+\mathrm O(V^3)$, so $H^{(1)}$ equals its exponential form through second order, and $W_2$ is fixed by (15).

Let $U=\cdots U_2U_1$ and $U^0$ be the full products. They are well defined as formal series because $U_k-1$ is of order $k$. Both $H'=UHU^\dagger$ and $H^0=U^0HU^{0\dagger}$ are even at every order and begin with $\mathcal E_0$. The unitary $S=UU^{0\dagger}$ satisfies

$$SH^0=H'S .\tag{18}$$

$S$ is even. Split $S=S_e+S_o$. Since $H^0$ and $H'$ are even, the odd part of (18) is $S_oH^0=H'S_o$. If $S_o\neq0$, let $S_o^{(m)}$ be its lowest nonvanishing term. At order $m$ the equation reads $S_o^{(m)}\mathcal E_0=\mathcal E_0S_o^{(m)}$, and the gap lemma gives $S_o^{(m)}=0$, a contradiction.

Now expand $S$ from the inside out. By (12), $U_1U_1^{0\dagger}=e^Y=1+Y+\mathrm O(V^6)$, because $Y^2$ is of order six. By (13),

$$U_2\,(1+Y)\,U_2^{0\dagger}=1+e^{W_2}Ye^{-W_2}+\mathrm O(V^6)=1+Y+b[W_2,W_1^3]+\mathrm O(V^6).\tag{19}$$

The remaining factors are $(1+W_5)(1+W_4)(1+W_3)$ on the left and $(1-W_3^0)(1-W_4^0)(1-W_5^0)$ on the right. Every term other than $1$, here and in (19), is of order at least three, so all products of two such terms are of order six or higher, and

$$S=1+\big(W_3-W_3^0+bW_1^3\big)+\big(W_4-W_4^0\big)+\big(W_5-W_5^0+b_5W_1^5\big)+bX+\mathrm O(V^6).\tag{20}$$

The three brackets are odd and of orders three, four and five, while $X$, a commutator of two odd operators, is even. As $S$ is even, each bracket vanishes:

$$W_3=W_3^0-bW_1^3,\quad W_4=W_4^0,\quad W_5=W_5^0-b_5W_1^5,\quad S=1+bX+\mathrm O(V^6).\tag{21}$$

The first relation is the compensation found in the $2\times2$ case. For anti-Hermitian $A,B$ one has $[A,B]^\dagger=[B^\dagger,A^\dagger]=[B,A]$, so $X^\dagger=-X$ and $S^\dagger=1-bX+\mathrm O(V^6)$. Then

$$H'=SH^0S^\dagger=H^0+b[X,\mathcal E_0]+\mathrm O(V^6),\tag{22}$$

and comparing orders gives (17). Once unitarity is imposed, $\mathcal E_5$ depends on the choice of parametrization only through $a_{1,3}$.

Direct bookkeeping shows where each cancellation happens. By (12), $H^{(1)}=e^YH^{(1)0}e^{-Y}$, where $H^{(1)0}=\mathcal E_0+\mathcal E_1+(\mathcal E_2+\mathcal O_2)+\dots$ has no first-order odd term. At order three $H^{(1)}$ gains the odd term $b[W_1^3,\mathcal E_0]$. At order four it gains $b[W_1^3,\mathcal E_1]$, also odd, which step 3 removes through the change $-b[W_1^3,\mathcal E_1]$ in $[W_3,\mathcal E_1]$. An even fourth-order term would need $[W_1^3,\mathcal O_1]$, but $e^{W_1}$ has already removed $\mathcal O_1$, and this is why $\mathcal E_4$ is unaffected. At order five the even gain is $b[W_1^3,\mathcal O_2]$, and step 2 acting on the new third-order term adds $b[W_2,[W_1^3,\mathcal E_0]]$. With $\mathcal O_2=-[W_2,\mathcal E_0]$ and the Jacobi identity $[[A,B],C]=[A,[B,C]]-[B,[A,C]]$,

$$\Delta\mathcal E_5=b\big([W_2,[W_1^3,\mathcal E_0]]-[W_1^3,[W_2,\mathcal E_0]]\big)=b\,[X,\mathcal E_0].\tag{23}$$

The numerical check carries out the transformations (9) as explicit matrix series. On a random rational $3+3$ matrix it asserts (16) as exact equalities for the exponential reference, and (17) and (21) as exact equalities for five sets of parametrizations, three of them different in each step.

Real coefficients are essential. The function $f=\exp(x+i\gamma x^2)$ with real $\gamma$ gives $f(W)^\dagger=\exp(-W-i\gamma W^2)=f(W)^{-1}$, a unitary. It factorizes as $e^{i\gamma W_1^2}e^{W_1}$, whose first factor is even and of second order. No odd generator can absorb it, and $\mathcal E_2$ changes by $i\gamma[W_1^2,\mathcal E_0]$, which the program confirms to be the change and to be nonzero on the same matrix.

For real coefficients, the Douglas-Kroll-Hess Hamiltonian does not depend on the parametrization through fourth order, and at fifth order it changes only by $b\,[X,\mathcal E_0]$. It remains to show that this term is not zero in general and to find what it does to the energy levels.
